# Choosing the spin-torque amplitude for steady precession of a biaxial macrospin

Moments and anisotropies computed from electronic structure can be passed to a spin-dynamics run with a damping constant and a spin-torque term. The setting treated here is the amplitude of that torque: which value holds the moment in steady precession at a chosen energy, and when can the answer be trusted?

## A case without an easy axis

Let a uniformly magnetized layer have unit magnetization $\mathbf m$ and energy per unit moment $e=\tfrac12 B_d m_z^2$, in tesla. The field is $\mathbf B=-\partial e/\partial\mathbf m=-B_dm_z\hat{\mathbf z}$, and the moment circles $z$ at constant $m_z$. Add Gilbert damping $\alpha$ and a torque of amplitude $b$ that pulls $\mathbf m$ towards $+z$.

Damping removes energy at the rate $\alpha\gamma|\mathbf m\times\mathbf B|^2=\alpha\gamma B_d^2m_z^2(1-m_z^2)$. The pull raises $m_z$ at the rate $\gamma b(1-m_z^2)$ and so supplies $B_dm_z\,\gamma b(1-m_z^2)$. Equating the two gives

$$b=\alpha B_d m_z=\alpha\sqrt{2B_de}.$$

A larger amplitude holds a higher energy. If $m_z$ rises by accident, loss outgrows supply and $m_z$ falls back, so the precession is stable. With an easy axis in the plane, loss and supply vary along the orbit, and their integrals over one turn must be equated.

## Model and conventions

Let $x$ be the easy axis and $z$ the hard axis:

$$e=\tfrac12(B_dm_z^2-B_km_x^2),\qquad \mathbf B=(B_km_x,\,0,\,-B_dm_z).$$

The energies along $x$, $y$, $z$ are $-B_k/2$, $0$, $B_d/2$. From total energies $U_x,U_y,U_z$ of a cell with moment $\mu_c$, one therefore sets $B_k=2(U_y-U_x)/\mu_c$ and $B_d=2(U_z-U_y)/\mu_c$. The dipolar energy of the sample's shape must be included.

The equation of motion is

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}+\gamma b\,\mathbf m\times(\mathbf p\times\mathbf m),$$

with $\gamma>0$ and polarizer direction $\mathbf p=(-\cos\beta,0,\sin\beta)$. For $b>0$ the torque pulls $\mathbf m$ towards $\mathbf p$: out of the well at $+x$ and towards $+z$.

A current density $J$ with constant efficiency $\eta$ delivers angular momentum $\eta\hbar J/2q$ per area and time, where $q$ is the elementary charge. A layer of thickness $t$ and magnetization $M_s$ holds angular momentum $M_st/\gamma$ per area, which the torque changes at the rate $\gamma b\,(M_st/\gamma)=bM_st$. Hence

$$b=\frac{\hbar\eta J}{2qM_st}.$$

## Energy balance over one turn

Write $\boldsymbol\tau$ for the field and spin torques together, so $\dot{\mathbf m}=\boldsymbol\tau+\alpha\mathbf m\times\dot{\mathbf m}$. Crossing with $\mathbf m$ and using $\mathbf m\cdot\dot{\mathbf m}=0$ gives $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\boldsymbol\tau-\alpha\dot{\mathbf m}$. Thus $(1+\alpha^2)\dot{\mathbf m}=\boldsymbol\tau+\alpha\mathbf m\times\boldsymbol\tau$. Since $\dot e=-\mathbf B\cdot\dot{\mathbf m}$,

$$(1+\alpha^2)\dot e=-\alpha\gamma|\mathbf m\times\mathbf B|^2-\gamma b\,\mathbf B\cdot[\mathbf m\times(\mathbf p\times\mathbf m)]-\alpha\gamma b\,\mathbf B\cdot(\mathbf m\times\mathbf p).$$

For weak damping, with $b$ of order $\alpha$, the path over one turn is to leading order the conservative orbit $\dot{\mathbf m}=\gamma\mathbf B\times\mathbf m$. On it the last term contains $\gamma\mathbf B\cdot(\mathbf m\times\mathbf p)=\mathbf p\cdot\dot{\mathbf m}$, whose integral around a closed orbit is zero. A code that omits this part of the torque therefore obeys the same leading-order balance:

$$b(e)=\alpha\frac LW,\qquad L=\oint|\mathbf m\times\mathbf B|^2dt,\qquad W=-\oint\mathbf B\cdot[\mathbf m\times(\mathbf p\times\mathbf m)]\,dt.$$

To evaluate it numerically:

1. Start at $m_y=0$, where $m_x^2=1-m_z^2$ and the energy give $m_z^2=(2e+B_k)/(B_k+B_d)$. Take $m_x,m_z>0$.
2. Integrate the motion with $\alpha=b=0$ until $m_y$ next falls through zero, accumulating $L$ and $W$.
3. Set $b=\alpha L/W$. The elapsed time is the period $T$.

The same integrals serve other anisotropies with closed orbits, but the starting point and the stopping condition must suit the orbit. A small orbit around $y$, for example, never reaches $m_y=0$.

## Closed forms for the biaxial case

From $\mathbf m\cdot\mathbf B=-2e$ and $\mathbf m\times(\mathbf p\times\mathbf m)=\mathbf p-\mathbf m(\mathbf m\cdot\mathbf p)$, the integrand of $W$ is

$$-\mathbf B\cdot\mathbf p-2e\,\mathbf m\cdot\mathbf p=\cos\beta\,(B_k+2e)m_x+\sin\beta\,(B_d-2e)m_z.$$

The conservative equations in components are

$$\dot m_x=\gamma B_dm_ym_z,\quad \dot m_y=-\gamma(B_k+B_d)m_xm_z,\quad \dot m_z=\gamma B_km_xm_y.$$

**In-plane orbits**, $-B_k/2<e<0$, circle $+x$. Try $m_x=X\,\mathrm{dn}\,u$, $m_y=-Y\,\mathrm{sn}\,u$, $m_z=Z\,\mathrm{cn}\,u$ with $u=\Omega t$. The turning points fix

$$X^2=\frac{B_d-2e}{B_d+B_k},\qquad Y^2=\frac{B_k+2e}{B_k},\qquad Z^2=\frac{B_k+2e}{B_d+B_k}.$$

Since $\mathrm{sn}'=\mathrm{cn}\,\mathrm{dn}$, the $y$ equation gives $\Omega=\gamma(B_k+B_d)XZ/Y=\gamma\sqrt{B_k(B_d-2e)}$. The $z$ equation gives the same value. Since $\mathrm{dn}'=-k^2\mathrm{sn}\,\mathrm{cn}$, the $x$ equation gives $k^2=\gamma B_dYZ/(X\Omega)$, or

$$k^2=\frac{B_d(B_k+2e)}{B_k(B_d-2e)},\qquad f=\frac{\Omega}{4K},$$

where $K(k)$ and $E(k)$ are the complete elliptic integrals of the first and second kind.

Over a turn $\langle\mathrm{cn}\rangle=0$, $\langle\mathrm{dn}\rangle=\pi/2K$ and $\langle\mathrm{dn}^2\rangle=E/K$. Hence $W/T=\cos\beta\,(B_k+2e)\,\pi X/2K$. For the loss, put $B_d^2m_z^2=B_d(2e+B_km_x^2)$ into $|\mathbf B|^2-(\mathbf m\cdot\mathbf B)^2$:

$$\frac LT=B_k(B_k+B_d)\langle m_x^2\rangle+2e(B_d-2e)=(B_d-2e)\left(B_k\frac EK+2e\right).$$

Dividing, with $(B_d-2e)/X=\sqrt{(B_d-2e)(B_d+B_k)}$,

$$b_{\rm in}=\frac{2\alpha}{\pi\cos\beta}\sqrt{(B_d-2e)(B_d+B_k)}\;\frac{B_kE+2eK}{B_k+2e}.$$

**Out-of-plane orbits**, $0<e<B_d/2$, circle $+z$. The component equations keep their form when $x\leftrightarrow z$ and $B_k\leftrightarrow B_d$, while $e$ changes sign. In $W$ this exchanges the two terms, so $\cos\beta$ gives way to $\sin\beta$:

$$b_{\rm out}=\frac{2\alpha}{\pi\sin\beta}\sqrt{(B_k+2e)(B_d+B_k)}\;\frac{B_dE-2eK}{B_d-2e},$$

$$k^2=\frac{B_k(B_d-2e)}{B_d(B_k+2e)},\qquad f=\frac{\gamma\sqrt{B_d(B_k+2e)}}{4K}.$$

For $B_k\to0$ one has $k=0$ and $E=K=\pi/2$. Then $b_{\rm out}=\alpha\sqrt{2B_de}/\sin\beta$, the opening result when $\beta=90^\circ$.

## The ends of the two branches

Near the well bottom let $\delta=B_k+2e\to0$. Then $k^2\approx B_d\delta/[B_k(B_d+B_k)]$, $E\approx\frac\pi2(1-\frac{k^2}4)$ and $K\approx\frac\pi2(1+\frac{k^2}4)$, so

$$B_kE+2eK=B_k(E-K)+\delta K\approx\frac\pi2\left(\delta-\frac{B_kk^2}{2}\right)=\frac{\pi\delta}{2}\,\frac{B_d+2B_k}{2(B_d+B_k)}.$$

The square root tends to $B_d+B_k$, which leaves the onset amplitude

$$b_{\rm on}=\frac{\alpha(B_k+B_d/2)}{\cos\beta}.$$

At the separatrix $e=0$, $E\to1$, and $eK\to0$ because $K$ diverges only logarithmically:

$$b_{\rm in}(0^-)=\frac{2\alpha}{\pi\cos\beta}\sqrt{B_d(B_d+B_k)},\qquad b_{\rm out}(0^+)=\frac{2\alpha}{\pi\sin\beta}\sqrt{B_k(B_d+B_k)}.$$

The out-of-plane branch ends at $\alpha(B_d+B_k/2)/\sin\beta$, by the same exchange.

## When a fixed amplitude holds the orbit

Averaged over a turn, the energy obeys $\dot e=\gamma(W/T)\,[b-b(e)]$. A small deviation is therefore multiplied each turn by

$$\exp\left(-\gamma W\,\frac{db}{de}\right).$$

On both branches $W>0$, so the orbit is stable if $b(e)$ rises and unstable if it falls. The curve can fall. With $B_k=400$ mT, $B_d=800$ mT, $\beta=20^\circ$ and $\alpha=0.002$, the full damped equation has a periodic orbit near $e=-100$ mT whose deviations grow by a factor 1.00336 per turn, as predicted. A constant amplitude cannot hold it.

## Worked example

Take an elliptical free layer of $100\times50$ nm, 3 nm thick, with $M_s=800$ kA/m, $B_k=50$ mT, $B_d=800$ mT, $\alpha=0.01$, $\eta=0.4$ and $\beta=20^\circ$. Its area of 3927 nm² gives 0.07159 mA per mT of $b$.

At $e=-12.5$ mT, halfway up the well, the orbit integration gives $L=2.0185\times10^{-3}$ T² ns and $W=4.0662\times10^{-3}$ T ns. Then

$$b=0.01\times\frac{2.0185\times10^{-3}}{4.0662\times10^{-3}}\ \mathrm T=4.964\ \mathrm{mT},\qquad I=4.964\times0.07159=0.355\ \mathrm{mA}.$$

| $e$ (mT) | $b$ (mT) | $I$ (mA) | $f$ (GHz) |
|---|---|---|---|
| −20 | 4.84 | 0.347 | 5.45 |
| −12.5 | 4.96 | 0.355 | 4.86 |
| −5 | 5.19 | 0.371 | 3.96 |
| 20 | 6.73 | 0.482 | 6.29 |
| 100 | 12.60 | 0.902 | 12.04 |
| 300 | 21.00 | 1.503 | 20.11 |

The in-plane branch runs from 0.343 mA ($8.7\times10^6$ A/cm²) to 0.400 mA, a window of 17 % above onset. The out-of-plane branch runs from 0.275 to 1.727 mA. These are weak-damping limits; at the damping used here both branches stop short of the separatrix, as shown below. Both curves rise on grids of 200 energies each, so the averaged equation makes these orbits stable. In-plane the frequency $\Omega/4K$ falls with current, because $\Omega$ falls and $K$ grows as $e$ rises; in the out-of-plane rows it rises.

The ranges overlap, so the amplitude alone does not select the state. At 0.360 mA, direct integration of the full equation for 100 ns from $e=-15$ mT settled at a mean energy of −9.9 mT and 4.58 GHz. From $e=40$ mT it settled at 6.3 mT and 4.39 GHz. At these mean energies the formulas give the applied current within 0.1 % and the frequency within 0.8 %.

## How weak the damping must be

Reflect $y$ and reverse time. The reflection changes the sign of a single cross product but not of a double one, and time reversal changes the sign of $\dot{\mathbf m}$. The field torque keeps its form, while the damping and spin-torque terms change sign. A periodic orbit for $(\alpha,b)$ thus becomes one for $(-\alpha,-b)$ with the same mean energy $\bar e$. At fixed $\bar e$, $b$ is odd in $\alpha$. If it is smooth,

$$b=\alpha\,\frac{L(\bar e)}{W(\bar e)}+O(\alpha^3),$$

so the relative error is of order $\alpha^2$, provided $e$ is read as the time average. Periodic orbits of the full equation bear this out. Near −12.5 mT the predicted current is off by $-4.2\times10^{-4}$ of the applied one at $\alpha=0.008$ and by $-1.06\times10^{-4}$ at $\alpha=0.004$. Near 60 mT the errors are $6.05\times10^{-4}$ and $1.51\times10^{-4}$. Halving $\alpha$ quarters them.

Near the separatrix this accuracy is lost. The $z$ part of the polarizer does no net work in-plane, but it adds energy while $m_z>0$ and removes it while $m_z<0$. From $m_y=0$ to the saddle at $-y$, with $\mathrm{cn}\,u\to\mathrm{sech}\,u$, it adds

$$\Delta e\approx\gamma b\sin\beta\,B_dZ\int_0^\infty\mathrm{sech}(\Omega t)\,dt=\frac\pi2\,b\sin\beta\sqrt{\frac{B_d}{B_d+B_k}}.$$

Here $Z=\sqrt{B_k/(B_d+B_k)}$, $\Omega=\gamma\sqrt{B_kB_d}$ and the integral is $\pi/2\Omega$. Damping and the $x$ part of the torque act alike in every quarter turn, so in balance they cancel in each. The moment should leave the well when $\bar e+\Delta e=0$.

In the example this happens at $\bar e=-2.8$ mT, at 1.107 times the onset current instead of the ideal 1.167. In a sweep with steps of 0.01, the 100 ns runs first left the well at 1.13. Part of the difference arises because the true swing is smaller than its separatrix value, chiefly through $\int_0^K\mathrm{cn}\,u\,du=\arcsin(k)/k<\pi/2$. With the true swing the estimate becomes 1.114. This leading-order argument does not account for the small remainder.

The out-of-plane branch is cut in the same way. There the $x$ part of the polarizer does no net work, but it makes the energy swing about its mean. Exchanging $x$ and $z$ gives the amplitude

$$\Delta e_{\rm out}\approx\frac\pi2\,b\cos\beta\sqrt{\frac{B_k}{B_d+B_k}}.$$

The moment should fall into a well when $\bar e=\Delta e_{\rm out}$. In the example this is at about 1.5 mT, which raises the lower end of the branch from 0.275 to about 0.30 mA.

For $B_k\ll B_d$, inserting $b\approx\alpha B_d/(2\cos\beta)$ and dividing by the well depth $B_k/2$ gives a condition for using most of the well's energy range:

$$\frac\pi2\,\alpha\,\frac{B_d}{B_k}\tan\beta\ll1.$$

It is about 0.09 here, although the estimated escape at 1.107 instead of 1.167 times onset already gives up over a third of the current window; the direct runs, which left between 1.12 and 1.13, give up about a quarter. The condition concerns the tilt, not the energy exchanged per turn between damping and the $x$ part of the torque. Near the separatrix that energy is $\gamma bW$ with $W\approx\cos\beta\,B_k\,(2\pi/\Omega)$, hence about $4\alpha\sqrt{B_kB_d}$, or $8\alpha\sqrt{B_d/B_k}=0.32$ of the well depth. This is not small, but loss and supply cancel in each quarter turn: at $\beta=0$, with the same exchange, direct integration stays in the well at 1.164 times onset and leaves at 1.168, around the ideal 1.167.

Leaving the well does not guarantee out-of-plane precession. At 1.20 times onset the run ended at rest near $-x$, with mean $m_x=-0.999$, although the out-of-plane branch exists at that current. Around $-x$ the work integral is negative, so the torque assists the damping.

## Temperature

For a total moment $\mu=M_sV$, thermal agitation is a random field whose components have correlation $(2\alpha k_BT_{\rm th}/\gamma\mu)\,\delta(t-t')$, with $T_{\rm th}$ the temperature. It changes the energy at the rate $\gamma\,\mathbf h\cdot(\mathbf B\times\mathbf m)$, which gives the diffusion constant $D=\alpha\gamma(k_BT_{\rm th}/\mu)L/T$. The restoring rate is $\gamma(W/T)\,db/de$. For small fluctuations the variance is their ratio, and with $\alpha L/W=b$,

$$\sigma_e^2=\frac{k_BT_{\rm th}}{\mu}\,\frac{b}{db/de}.$$

At 300 K, $k_BT_{\rm th}/\mu=0.44$ mT. At $e=100$ mT the formula gives $\sigma_e=9.9$ mT, and a stochastic integration with 500 copies gives 9.7 mT for the energy averaged over single turns. Through the slope of $f(e)$ this spreads the precession frequency by about 0.5 GHz around 12 GHz; the spectral linewidth also depends on how fast the energy relaxes and is not computed here.

At $e=-12.5$ mT the formula gives 10.3 mT, while both the bottom and the separatrix lie 12.5 mT away. The small-fluctuation assumption has failed there, and the zero-temperature orbit does not persist at 300 K: in a stochastic integration started on it, more than half of 200 copies had left the well within 20 ns. The well depth of 57 $k_BT_{\rm th}$ does not prevent this: the torque nearly cancels the damping, so little restoring drift remains.

## Beside a real spin valve

The parameters are rough values for a metallic spin valve with a permalloy-like free layer, and current densities near $10^7$ A/cm² are of the usual order for such pillars. The reference layer must be designed to hold its polarization 20° out of the plane. The upper end of the out-of-plane branch, $4.4\times10^7$ A/cm², is high, and heating is left out.

The following estimates refer to the orbit at −12.5 mT:

- **Angle-dependent efficiency.** Replacing $\eta$ by $\eta/(1+0.3\,\mathbf m\cdot\mathbf p)$, with $\eta$ held fixed, lowers the current by 22 %. This exceeds the 17 % width of the in-plane window found for constant efficiency; the window itself also changes, so the whole curve $b(e)$ must be recomputed with the angular factor.
- **Field of the current.** It reaches about 2 mT at the edge of a round pillar of equal area, small beside $B_k$.
- **Nonuniform motion.** With a rough exchange stiffness of 13 pJ/m, the first nonuniform mode along the 100 nm axis costs an exchange field of 32 mT. This is below $B_k$, so the single-domain assumption is doubtful, and a spatially resolved run is needed before the currents are used for design.

## Choosing the settings

1. Compute $b(e)$ and keep to energies where it rises. For an in-plane state, keep $\bar e$ below $-\Delta e$; for an out-of-plane state, keep it above $\Delta e_{\rm out}$.
2. Start the run on the desired branch, near the orbit's energy.
3. Allow several relaxation times. The exponent per turn is proportional to $\alpha$ at leading order. At $\alpha=0.002$ the factor at −12.5 mT is 0.99703, an exponent of 0.00297, hence 0.0149 at $\alpha=0.01$. One relaxation time is then 67 turns, or 14 ns at 4.86 GHz. Near 60 mT the factor 0.97550 gives about 8 turns.
4. Compare time-averaged energies. If halving $\alpha$ and $b$ together shifts $\bar e$ noticeably, the damping is too strong for the formula.
5. At finite temperature, compare $\sigma_e$ with the distance to the separatrix before reading a frequency from the curve.

The remaining values are in the numerical output below.

## Table of computed values

```
Bk = 50 mT, Bd = 800 mT, alpha = 0.01, tilt = 20 deg
Ms = 800 kA/m, ellipse 100 x 50 nm, thickness 3 nm, eta = 0.4
gyromagnetic ratio = 176.09 rad/(ns T)
area = 3927 nm2, current per torque field = 0.07159 mA/mT
Orbit integration: e, loss integral, work integral, b, current, f
   -20.0 mT  7.8772e-04 T2 ns  1.6265e-03 T ns  4.843 mT  0.3467 mA  5.452 GHz
   -12.5 mT  2.0185e-03 T2 ns  4.0662e-03 T ns  4.964 mT  0.3554 mA  4.855 GHz
    -5.0 mT  3.3740e-03 T2 ns  6.5059e-03 T ns  5.186 mT  0.3713 mA  3.963 GHz
    20.0 mT  7.5742e-03 T2 ns  1.1248e-02 T ns  6.734 mT  0.4821 mA  6.289 GHz
   100.0 mT  1.1188e-02 T2 ns  8.8798e-03 T ns  12.600 mT  0.9021 mA  12.039 GHz
   300.0 mT  6.2148e-03 T2 ns  2.9599e-03 T ns  20.996 mT  1.5032 mA  20.111 GHz
in-plane onset: b = 4.789 mT, I = 0.3428 mA, J = 8.731e+06 A/cm2
separatrix from below: b = 5.587 mT, I = 0.4000 mA, J = 1.019e+07 A/cm2
separatrix from above: b = 3.837 mT, I = 0.2747 mA, J = 6.996e+06 A/cm2
energy maximum: b = 24.121 mT, I = 1.7269 mA, J = 4.398e+07 A/cm2
separatrix/onset current ratio, in-plane = 1.1666
shooting near e = -12.5 mT: current error -4.22e-04 (alpha 0.008), -1.06e-04 (0.004), ratio 3.97
shooting near e = 60.0 mT: current error 6.05e-04 (alpha 0.008), 1.51e-04 (0.004), ratio 4.00
multiplier (alpha 0.002, Bk 50 mT, e -12.5 mT): direct 0.99703, predicted 0.99704
multiplier (alpha 0.002, Bk 50 mT, e 60.0 mT): direct 0.97550, predicted 0.97551
multiplier (alpha 0.002, Bk 400 mT, e -100.0 mT): direct 1.00336, predicted 1.00336
time integration of 100 ns, alpha 0.01: I, mean e, f, f predicted, I predicted/I
  0.3531 mA  -14.28 mT  5.002 GHz  5.013 GHz  0.9994
  0.3600 mA  -9.92 mT  4.578 GHz  4.600 GHz  0.9991
  0.4821 mA  20.05 mT  6.280 GHz  6.294 GHz  1.0008
  0.7239 mA  60.17 mT  9.629 GHz  9.642 GHz  1.0012
  0.9790 mA  120.67 mT  13.093 GHz  13.108 GHz  1.0025
  0.3600 mA  6.30 mT  4.392 GHz  4.425 GHz  1.0001
escape from the well: first at I/I_onset = 1.13 (step 0.01); estimate 1.107 at e = -2.76 mT
after escape at I/I_onset = 1.20: mean mx = -0.999, mean mz = 0.000
kT/(Ms V) at 300 K = 0.439 mT, well depth/kT = 56.9
thermal energy spread at e = 100 mT: simulated 9.68 mT, formula 9.94 mT
same formula at e = -12.5 mT: 10.26 mT
efficiency eta/(1 + 0.3 m.p): current changes by -22.0 %
Oersted field at the edge = 2.01 mT
exchange field of first nonuniform mode (A = 13 pJ/m) = 32.1 mT
```
